# Three sparse solves for transmission from a ten-site-wide lead

**Question**

I am computing transmission through a device on a square lattice. One lead is ten sites wide with hard walls, zero onsite energy and nearest-neighbour hopping $-t$. I work at $E=-3t$.

I have been told that the broadening matrix $\Gamma=i(\Sigma-\Sigma^\dagger)$ of this lead has rank three, and that three sparse linear solves therefore give all transmission from it. I cannot see why. The contact has ten sites, so I would solve for ten columns of the Green function. When I compute $\Sigma$ by decimation with $\eta=10^{-5}t$, the fourth singular value of $\Gamma$ is about $1.6\times10^{-5}t$, not zero. And if seven modes do not matter, may I delete them from $\Sigma$ as well?

**Answer**

The claim holds in the limit $\eta\to0^+$, and your fourth singular value is the size that a finite $\eta$ should produce. The seven other modes disappear from $\Gamma$, but in general they must stay in $\Sigma$: deleting them is harmless only when the contact lies far from any scatterer. "Three solves" means three right-hand sides with one factorized matrix, for one device at one energy, with the self-energies of all leads known.

**Splitting the lead into ten chains**

Number the lead cells $j=1,2,\dots$ going away from the device, and let $j=0$ denote the contact sites of the device. Each cell is a column of sites $y=1,\dots,10$. Neighbouring cells are joined by $V=-t\,\mathbb 1$, and the bond from cell 0 to cell 1 is the same. (If your contact bond differs, count the first lead cell as part of the device.) There is no magnetic field in the lead.

Inside a cell, try $u_n(y)=C\sin(\theta_n y)$. The cell Hamiltonian gives

$$-t\,[u_n(y-1)+u_n(y+1)]=-2t\cos\theta_n\,u_n(y),$$

because $\sin(a-b)+\sin(a+b)=2\sin a\cos b$. The walls require $u_n(0)=u_n(11)=0$, so $\theta_n=n\pi/11$ with $n=1,\dots,10$. For the norm,

$$\sum_{y=1}^{10}\sin^2\theta_ny=5-\frac12\sum_{y=1}^{10}\cos\frac{2\pi ny}{11}=5+\frac12=\frac{11}{2}.$$

The cosine sum is $-1$, since including $y=0$ would make it zero. Therefore

$$u_n(y)=\sqrt{\tfrac{2}{11}}\,\sin\frac{n\pi y}{11},\qquad \varepsilon_n=-2t\cos\frac{n\pi}{11}.$$

The ten energies differ, so the $u_n$ are orthogonal. The matrix $V$ is proportional to the identity and does not mix them. The lead is therefore ten independent chains with onsite energies $\varepsilon_n$.

**Self-energy of one chain**

Let $c_j$ be the amplitude of mode $n$ in cell $j$, and put $z=E+i\eta$. For $j\ge1$,

$$(z-\varepsilon_n)c_j=-t\,c_{j-1}-t\,c_{j+1}.$$

Setting $c_j=\lambda^jc_0$ gives

$$z-\varepsilon_n=-t\left(\lambda+\frac1\lambda\right).$$

The two roots have product one. Neither lies on the unit circle when $\eta>0$, because $\lambda+1/\lambda$ would then be real. Exactly one root thus has $|\lambda|<1$, and this decaying solution is the retarded one. In the device equation the lead enters through $Vc_1=-t\lambda c_0$, which acts as an energy added to the contact:

$$\Sigma_n=-t\lambda_n.$$

Now let $\eta\to0^+$. There are two cases at this energy.

*Open mode.* If $|E-\varepsilon_n|<2t$, write $E-\varepsilon_n=-2t\cos k_n$ and $\lambda_n=e^{ik_n}$. To fix the sign of $k_n$, restore a small $\eta$. Varying $z-\varepsilon_n=-2t\cos k$ gives $i\eta=2t\sin k_n\,\delta k$, hence $\delta k=i\eta/(2t\sin k_n)$. Since $|\lambda|=e^{-\mathrm{Im}\,k}$ must be below one, $\sin k_n>0$. Then

$$\Sigma_n=-te^{ik_n},\qquad \Gamma_n=i(\Sigma_n-\Sigma_n^*)=-2\,\mathrm{Im}\,\Sigma_n=2t\sin k_n .$$

This equals $dE/dk$, which is $\hbar$ times the group velocity divided by the lattice constant. It measures how fast the mode carries probability away.

*Closed mode.* If $E-\varepsilon_n<-2t$, write $E-\varepsilon_n=-2t\cosh\kappa_n$ with $\kappa_n>0$. The decaying root is $\lambda_n=e^{-\kappa_n}$, so

$$\Sigma_n=-te^{-\kappa_n},\qquad \Gamma_n=0 .$$

A closed mode shifts energies at the contact but drains nothing.

**Counting the open modes**

At $E=-3t$,

$$\frac{\varepsilon_n-E}{2t}=\frac32-\cos\frac{n\pi}{11}.$$

This is positive for every $n$, so no mode lies beyond the upper edge of its band. A mode is open when the ratio is below one:

$$\cos\frac{n\pi}{11}>\frac12\iff\frac{n\pi}{11}<\frac{\pi}{3}\iff n<\frac{11}{3}.$$

So $n=1,2,3$ are open. The ratio is $0.8451$ for $n=3$ and $1.0846$ for $n=4$. For the open modes it equals $\cos k_n$:

| $n$ | $k_n$ (rad/site) | $\Gamma_n/t$ |
|---|---|---|
| 1 | 0.9998 | 1.6827 |
| 2 | 0.8516 | 1.5047 |
| 3 | 0.5640 | 1.0691 |

In the site basis,

$$\Gamma=\sum_{n=1}^{3}\Gamma_n\,u_nu_n^{T}=WW^\dagger,\qquad W=\left(\sqrt{\Gamma_1}\,u_1,\ \sqrt{\Gamma_2}\,u_2,\ \sqrt{\Gamma_3}\,u_3\right).$$

Three orthogonal vectors carry positive weights and seven carry zero, so the rank is three. The ten contact sites are all involved, but in three combinations.

The rank depends on energy. Mode $n$ opens at its lower band edge $\varepsilon_n-2t$, so in the range around your energy the rank is three for

$$-2t-2t\cos\frac{3\pi}{11}<E<-2t-2t\cos\frac{4\pi}{11},$$

that is, $-3.3097t<E<-2.8308t$. Decimation at $0.01t$ below and above the two edges gave ranks 2, 3, 3 and 4, counting singular values above $10^{-2}t$.

For a lead of $N$ sites at the same energy, the condition becomes $n<(N+1)/3$. Six sites give two open modes. Eleven sites give three, with the fourth exactly at threshold, where $k_4=0$ and $\Gamma_4=0$. For a wide lead the open fraction tends to one third, so the number of solves still grows with width.

**Your fourth singular value**

With finite $\eta$, vary the closed-mode relation $z-\varepsilon_n=-2t\cosh\kappa$:

$$i\eta=-2t\sinh\kappa_n\,\delta\kappa\quad\Rightarrow\quad\delta\kappa=-\frac{i\eta}{2t\sinh\kappa_n}.$$

Since $\Sigma_n=-te^{-\kappa}$,

$$\delta\Sigma_n=te^{-\kappa_n}\delta\kappa=-\frac{i\eta\,e^{-\kappa_n}}{2\sinh\kappa_n},\qquad \Gamma_n\simeq\eta\,\frac{e^{-\kappa_n}}{\sinh\kappa_n}.$$

This is the leading order in $\eta$, away from threshold. For $n=4$, $\kappa_4=0.4085$ and $\eta=10^{-5}t$, it gives $1.5829\times10^{-5}t$. Decimation gives the same five digits. The small $\eta$ acts as weak absorption inside the lead, so even an evanescent tail loses a little probability. The matrix then has full rank formally, but the seven extra values vanish with $\eta$, while the first three tend to the values in the table.

**From rank three to three solves**

Let $H$ be the Hermitian device Hamiltonian. Let $P_q$ place a vector on the contact sites of lead $q$, and call your lead number 1. Define

$$A=E-H-\sum_qP_q\Sigma_qP_q^{T},\qquad G=A^{-1}.$$

Send in open mode $m$ of lead 1 with amplitude $a$. In that mode the lead amplitude is

$$c_j=a\,e^{-ik_mj}+r\,e^{ik_mj},$$

where the second term travels away from the device. At $j=0$ this gives $r=c_0-a$. The coupling term in the device equation is then

$$\begin{aligned}
-tc_1&=-t\left[a\,e^{-ik_m}+(c_0-a)e^{ik_m}\right]\\
&=-te^{ik_m}c_0-ta\left(e^{-ik_m}-e^{ik_m}\right)\\
&=\Sigma_mc_0+2it\sin k_m\,a .
\end{aligned}$$

The first term belongs to $A$. The second is a source, $i\Gamma_ma$. All other modes, in all leads, contain outgoing or decaying waves alone and contribute just their self-energies. Hence

$$A\psi=i\,\Gamma_m\,a\,P_1u_m .$$

The incoming current is $\Gamma_m|a|^2/\hbar$. Choosing $a=1/\sqrt{\Gamma_m}$ makes it the same for each mode, and the source becomes $i\sqrt{\Gamma_m}\,P_1u_m$, which is $i$ times column $m$ of $P_1W_1$. The three scattering states are therefore the columns of $iX$, where

$$AX=P_1W_1 .$$

These are the three solves: factorize $A$ once and apply the factors to three columns.

In another lead $q$, the outgoing amplitude of open mode $n$ is the projection of $\psi$ on $u_n$ at the contact. Multiplying by $\sqrt{\Gamma_n}$ turns it into a current amplitude. In lead 1 the incoming part has to be subtracted, as in $r=c_0-a$. With $X_q=P_q^TX$,

$$S_{q1}=iW_q^\dagger X_q-\delta_{q1}\mathbb 1 .$$

An outgoing closed mode has real $\lambda$, so $\mathrm{Im}(c_j^*c_{j+1})=0$ and it carries no current. For $q\ne1$, summing probabilities over both mode indices gives

$$T_{q1}=\sum_{nm}|(S_{q1})_{nm}|^2=\|W_q^\dagger X_q\|^2,$$

with the norm meaning the root of the sum of squared entries. Writing $G_{q1}=P_q^TGP_1$, so that $X_q=G_{q1}W_1$, this is

$$T_{q1}=\mathrm{Tr}\left[W_q^\dagger G_{q1}W_1W_1^\dagger G_{q1}^\dagger W_q\right]=\mathrm{Tr}\left[\Gamma_qG_{q1}\Gamma_1G_{q1}^\dagger\right],$$

the usual trace formula. The same $X$ serves every receiving lead, so adding a lead to the list of outputs requires no new solve.

The saving is in right-hand sides, from ten to three. The factorization costs what it did before, so if it dominates your run time the total gain is modest.

**Why the closed modes must stay in $\Sigma$**

Current conservation will not warn you if you delete them. From the definition of $A$,

$$A^\dagger-A=\sum_qP_q(\Sigma_q-\Sigma_q^\dagger)P_q^T=-i\Gamma_{\rm tot},\qquad \Gamma_{\rm tot}=\sum_qP_q\Gamma_qP_q^T .$$

Multiplying by $G^\dagger$ on the left and $G$ on the right gives $G-G^\dagger=-iG^\dagger\Gamma_{\rm tot}G$. Let $B=W_1^\dagger X_1$, so that $S_{11}=iB-\mathbb 1$. Then

$$S_{11}^\dagger S_{11}=B^\dagger B+\mathbb 1-i(B-B^\dagger).$$

Add $S_{q1}^\dagger S_{q1}=X_q^\dagger\Gamma_qX_q$ for the other leads, and note that $B^\dagger B=X_1^\dagger\Gamma_1X_1$:

$$\sum_qS_{q1}^\dagger S_{q1}=X^\dagger\Gamma_{\rm tot}X+\mathbb 1-i(B-B^\dagger)=\mathbb 1 .$$

The last step uses $B-B^\dagger=-iX^\dagger\Gamma_{\rm tot}X$, which is the identity for $G-G^\dagger$ taken between $P_1W_1$ on both sides. Taking the trace gives

$$R+\sum_{q\ne1}T_{q1}=3 .$$

The proof needs a Hermitian $H$, an invertible $A$ and $\Gamma_q=i(\Sigma_q-\Sigma_q^\dagger)=W_qW_q^\dagger$, whether or not $\Sigma_q$ itself is right. The total is the number of columns of $W_1$, which stays three when the closed modes are deleted. It never uses the real part of $\Sigma_q$. Deleting the closed modes changes the boundary condition at the contacts, and therefore the answer, but leaves this sum intact.

**A device with three leads**

Take a device of $40\times10=400$ sites, with $x=1,\dots,40$ and $y=1,\dots,10$. Your lead is attached at $x=1$, an identical lead 2 at $x=40$, and a six-site lead 3 to the top row at $x=25,\dots,30$. A Gaussian hill $t\exp(-r^2/2\sigma^2)$ with $\sigma=2$ sites is centred at $(20,4)$. One plaquette, between $x=12,13$ and $y=5,6$, carries a quarter of a flux quantum. To produce it, give the hopping elements from $x=13$ to $x=12$ a factor $e^{i\pi/2}$ for $y=1,\dots,5$, and the reverse elements its conjugate. In lower plaquettes the phases of the two horizontal bonds cancel.

The three solves give these probabilities:

| incoming mode | reflected | to lead 2 | to lead 3 |
|---|---|---|---|
| 1 | 0.0380 | 0.8593 | 0.1027 |
| 2 | 0.2393 | 0.7359 | 0.0247 |
| 3 | 0.9067 | 0.0225 | 0.0708 |

Adding the columns before rounding gives $R=1.1841$, $T_{21}=1.6177$ and $T_{31}=0.1983$, with sum 3 to the rounding shown. Mode 3 is mostly reflected. The hill, the flux and the side opening all act here, and this calculation does not separate their effects.

Two other calculations test these numbers. The trace formula with a dense inverse and decimated self-energies gives the same $T_{21}$ and $T_{31}$ to five decimals. A direct wave-matching calculation, which treats all outgoing and decaying lead amplitudes as unknowns and uses no self-energy, reproduces every mode-to-mode probability to within $3.1\times10^{-15}$.

Deleting the closed modes from all three self-energies, with everything else fixed, changes $T_{21}$ from $1.6177$ to $1.6244$ and $T_{31}$ from $0.1983$ to $0.1971$. These are errors of about $0.4\%$ and $0.6\%$ relative to the correct values. The sum is still 3. Almost all of this shift comes from lead 3, whose contact sits directly at the side opening. Deleting the seven closed modes of lead 1 alone changes $T_{21}$ and $T_{31}$ by about $10^{-6}$ or less here, since that contact is eleven or more sites from any scatterer. With a scatterer at the contact it matters: adding an onsite energy $-2t$ at site $(1,4)$ gives $T_{21}=1.1524$, against $1.4069$ with the closed modes of lead 1 deleted. Small errors in the totals also hide larger ones. With all three leads truncated, single mode-to-mode probabilities move by up to $0.02$, and at $E=-3.2t$ the error in $T_{31}$ is $5\%$. Nothing in the derivation bounds these errors.

If $E$ is the Fermi energy, the linear-response conductance at zero temperature for non-interacting electrons with two equivalent spins from lead 1 into lead $q$ is $(2e^2/h)T_{q1}$. This is the current into lead $q$ per unit voltage on lead 1 when leads 2 and 3 are held at one common potential; a floating lead 3 would give a different value. With $2e^2/h=77.481\ \mu\mathrm S$, this gives $125.3\ \mu\mathrm S$ into lead 2 and $15.4\ \mu\mathrm S$ into lead 3.

**What the three solves leave out**

*Transmission into lead 1.* Without flux, $H$ and all $\Sigma_q$ are symmetric matrices, so $G^T=G$ and $T_{12}=T_{21}$. With the flux, a separate set of solves from lead 2 gives $T_{12}=1.6240$, against $T_{21}=1.6177$. The total into lead 1 is nevertheless known. To see this, take the open modes of all leads as sources together: let $\mathcal W=(P_1W_1,P_2W_2,\dots)$, so that $\mathcal W\mathcal W^\dagger=\Gamma_{\rm tot}$ and the full square matrix is $S=i\mathcal W^\dagger G\mathcal W-\mathbb 1$. With $\mathcal B=\mathcal W^\dagger G\mathcal W$, the identity for $G-G^\dagger$ gives $\mathcal B-\mathcal B^\dagger=-i\mathcal B^\dagger\mathcal B$, so $S^\dagger S=\mathcal B^\dagger\mathcal B+\mathbb 1-i(\mathcal B-\mathcal B^\dagger)=\mathbb 1$. Hence $SS^\dagger=\mathbb 1$ too, and

$$T_{12}+T_{13}=3-R=T_{21}+T_{31}.$$

With two leads in all, this forces $T_{12}=T_{21}$ even with flux. With three, it fixes the sum but not its division. Transmission between leads 2 and 3 also needs other solves.

*The minimum number.* Three solves suffice, but a particular transmission may need fewer. Lead 3 has two open modes. Solve $A^\dagger Y=P_3W_3$ for two columns, using the same factorization. Then

$$W_1^\dagger P_1^TY=W_1^\dagger P_1^TG^\dagger P_3W_3=(W_3^\dagger G_{31}W_1)^\dagger,$$

whose squared norm is $T_{31}$. These two solves again give $0.1983$. They do not give $T_{21}$.

*Singular matrices.* The factorization needs $A$ to be invertible. Suppose $A\psi=0$ with $\psi\neq0$. Then $0=\psi^\dagger(A^\dagger-A)\psi=-i\psi^\dagger\Gamma_{\rm tot}\psi$, so $\psi$ has no component on any open mode. It is a bound state at exactly this energy, decoupled from all outgoing waves. A small shift of $E$ away from an isolated state of this kind restores the inverse.

*Other energies.* At finite temperature you need $T_{q1}(E)$ over a thermal window, with a new factorization at each energy. The fourth mode opens $0.1692t$ above your energy, at $-2.8308t$. From there until the fifth opens at $-2.2846t$ you need four right-hand sides.

*A lattice used as a grid.* If your lattice discretizes a free particle in a strip, the band bottom is $-4t$ and you are at energy $t$ above it. The continuum hard-wall strip of width 11 lattice constants has transverse energies $t(n\pi/11)^2$. Its modes are open for $n<11/\pi\approx3.50$, so it also has three. The wave numbers agree less well. For motion along a lattice axis in the unbounded plane, $2t(1-\cos k)=t$ gives $k=\pi/3\approx1.047$, whereas the continuum relation $tk^2=t$ gives $k=1$. That is a discrepancy of about 5% of the continuum value. In the strip itself it is about 4% for modes 1 and 2, but 9% for mode 3, where $k_3=0.5640$ on the lattice and $\sqrt{1-(3\pi/11)^2}=0.5157$ in the continuum. A finer grid is therefore advisable if phases matter. The rank argument is unchanged, but the open modes must be counted again for the new width and energy in units of the new $t$.

The numerical output below lists all ten modes and gives the totals to five decimals.

## Numbers as computed

```
Energy E = -3.0 t; lead width = 10 sites
Lead 1 modes: n, eps_n (t), (eps_n-E)/(2t), open or closed
   1   -1.9190   0.5405  open
   2   -1.6825   0.6587  open
   3   -1.3097   0.8451  open
   4   -0.8308   1.0846  closed
   5   -0.2846   1.3577  closed
   6    0.2846   1.6423  closed
   7    0.8308   1.9154  closed
   8    1.3097   2.1549  closed
   9    1.6825   2.3413  closed
  10    1.9190   2.4595  closed
Open mode 1: k = 0.9998 rad/site, Gamma = 1.6827 t
Open mode 2: k = 0.8516 rad/site, Gamma = 1.5047 t
Open mode 3: k = 0.5640 rad/site, Gamma = 1.0691 t
Closed mode 4: kappa = 0.4085 per site
Rank-three window: -3.3097 t < E < -2.8308 t
Ranks 0.01 t below/above each threshold: 2 3 3 4
Decimation, eta = 1e-05 t: singular values 1-3 (t) = 1.6827 1.5047 1.0691
  fourth singular value = 1.5829e-05 t; formula 1.5829e-05 t
Device: 40 x 10 = 400 sites; top lead x = 25..30
Hill: height 1.0 t, centre (20,4), sigma 2.0 sites
Flux: 0.25 flux quantum, plaquette x=12-13, y=5-6
Open modes in leads 1, 2, 3: [3, 3, 2]
Sparse right-hand sides solved for lead 1: 3
Incoming mode: reflection, to lead 2, to lead 3 (probabilities)
  1: 0.03802  0.85926  0.10273
  2: 0.23932  0.73595  0.02473
  3: 0.90673  0.02246  0.07081
Totals: R = 1.18407, T21 = 1.61766, T31 = 0.19827, sum = 3.00000
Dense trace formula: T21 = 1.61766, T31 = 0.19827
Largest probability difference from wave matching = 3.1e-15
T31 from 2 adjoint solves = 0.19827
Reverse transmission T12 = 1.62396
Closed modes omitted: R = 1.17856, T21 = 1.62436, T31 = 0.19709, sum = 3.00000
Conductance quantum 2e^2/h = 77.4809 microsiemens
Conductances: G21 = 125.34, G31 = 15.36 microsiemens
```
